**Hafnium areal density from a backscattering peak**

The program evaluates $N=A\cos\alpha/(n\Omega\sigma_R)$ with $A=G-rB$, where $G$ and $B$ are the peak-window and side-window counts, $r$ is their width ratio, $\alpha$ the film tilt, $n$ the ion number, $\Omega$ the solid angle and $\sigma_R$ the laboratory Rutherford cross section. It asserts that randomly placed atoms reproduce the oblique-path factor within 2%, and that two-body Newtonian orbits for oxygen, silicon and hafnium reproduce the cross section and scattered energy within 0.1%. Simulated measurements must match the counting and total uncertainty formulas within 1.5% of their values. Orbits in a Thomas-Fermi potential must match the constant-shift screening factor within 5% of the correction, and a Slater-rule estimate of the shift must agree within 25%. The output gives $8.09\times10^{15}$ cm⁻² with the bare Rutherford cross section and $8.21\times10^{15}$ cm⁻² after screening. The relative counting uncertainty is 0.85%, and the total from counts, charge and solid angle is 1.65%.

## Verification by program

```python
"""Areal density of hafnium from a Rutherford backscattering peak.
Result under test:
  N = A cos(tilt) / (n_ions * Omega * sigma_R),  A = G - r B,
  u(N)/N = sqrt(G + r^2 B) / A   (counting part).
G: peak-window count, B: side-window count, r: peak/side width ratio,
Omega: solid angle, sigma_R: laboratory Rutherford cross section.
Electron screening divides sigma_R by 1 + V1/E_cm, where V1 is the
lowering of the ion's potential energy by the electrons at the nucleus.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, solve_bvp
from scipy.optimize import brentq

rng = np.random.default_rng(7)


def rutherford_lab(strength, energy, q, theta):
    """strength = Z1 Z2 e^2, q = projectile mass / target mass."""
    s = np.sqrt(1 - (q * np.sin(theta))**2)
    shape = 4 * (s + np.cos(theta))**2 / (s * np.sin(theta)**4)
    return (strength / (4 * energy))**2 * shape


def kinematic_factor(q, theta):
    s = np.sqrt(1 - (q * np.sin(theta))**2)
    return ((s + q * np.cos(theta)) / (1 + q))**2


# ---------- inputs ----------
Z1, Z2 = 2, 72
mass = {"He": 4.0026, "O": 15.999, "Si": 28.085,
        "Zr": 91.224, "Hf": 178.49}
energy = 2.0e6                       # eV
theta = np.radians(165.0)
tilt = np.radians(7.0)
charge = 20e-6                       # C, singly charged ions
omega = 2.0e-3                       # sr
gross, side, width_ratio = 14260, 240, 0.5
rel_charge, rel_omega = 0.01, 0.01
film_density = 2.8e22                # HfO2 units per cm3, rough
stopping = 2.0e-13                   # eV cm2 per HfO2 unit, rough

# ---------- main calculation ----------
e2 = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm
strength = Z1 * Z2 * e2
q_hf = mass["He"] / mass["Hf"]
sigma = rutherford_lab(strength, energy, q_hf, theta) * 1e-14  # cm2/sr
n_ions = charge / const.e
background = width_ratio * side
net = gross - background
u_net = np.sqrt(gross + width_ratio**2 * side)
density = net * np.cos(tilt) / (n_ions * omega * sigma)
rel_count = u_net / net
rel_total = np.sqrt(rel_count**2 + rel_charge**2 + rel_omega**2)

# ---------- test: atoms inside an oblique beam tube ----------
n_atoms, side_len, thick, radius = 400000, 2.0, 0.3, 0.3
test_tilt = np.radians(60.0)
atoms = rng.random((n_atoms, 3)) - 0.5
atoms *= np.array([side_len, side_len, thick])
direction = np.array([np.sin(test_tilt), 0.0, np.cos(test_tilt)])
along = atoms @ direction
distance2 = np.sum(atoms**2, axis=1) - along**2
found = np.count_nonzero(distance2 < radius**2)
expected = (n_atoms / side_len**2 * np.pi * radius**2
            / np.cos(test_tilt))
# statistical spread of the count is about 0.4 percent
assert abs(found / expected - 1) < 0.02


# ---------- test: Newtonian two-body collisions ----------
def collide(target_mass, impact):
    """Units: projectile mass, initial speed and Z1 Z2 e^2 are 1."""
    far = 1e5

    def motion(t, y):
        sep = y[0:2] - y[2:4]
        force = sep / np.hypot(sep[0], sep[1])**3
        return np.concatenate((y[4:8], force, -force / target_mass))

    start = [-far, impact, 0, 0, 1, 0, 0, 0]
    end = solve_ivp(motion, (0, 2 * far), start, method="DOP853",
                    rtol=1e-10, atol=1e-12)
    assert end.success
    vx, vy = end.y[4, -1], end.y[5, -1]
    return np.arctan2(vy, vx), vx**2 + vy**2


worst_sigma, worst_k = 0.0, 0.0
for name in ("O", "Si", "Hf"):
    ratio = mass[name] / mass["He"]
    b, step = 0.13, 0.0013
    angle, k_orbit = collide(ratio, b)
    slope = (collide(ratio, b + step)[0]
             - collide(ratio, b - step)[0]) / (2 * step)
    sigma_orbit = b / (np.sin(angle) * abs(slope))
    sigma_formula = rutherford_lab(1.0, 0.5, 1 / ratio, angle)
    worst_sigma = max(worst_sigma, abs(sigma_orbit / sigma_formula - 1))
    worst_k = max(worst_k,
                  abs(k_orbit / kinematic_factor(1 / ratio, angle) - 1))
# finite starting distance and finite differences limit the accuracy
assert worst_sigma < 1e-3
assert worst_k < 1e-3

# ---------- test: spread of repeated simulated measurements ----------
trials = 200000
# fewer ions, each with a larger chance, keep the same mean count
model_ions = 10**9
peak = rng.binomial(model_ions, net / model_ions, trials)
peak = peak + rng.poisson(background, trials)
sides = rng.poisson(side, trials)
estimate = (peak - width_ratio * sides) / net
mc_count = np.std(estimate)
q_read = 1 + rel_charge * rng.standard_normal(trials)
o_read = 1 + rel_omega * rng.standard_normal(trials)
mc_total = np.std(estimate / (q_read * o_read))
assert abs(mc_count / rel_count - 1) < 0.015
assert abs(mc_total / rel_total - 1) < 0.015


# ---------- Thomas-Fermi screening, variable t = sqrt(x) ----------
def thomas_fermi(t, y):
    return np.vstack((2 * t * y[1], 2 * np.maximum(y[0], 0)**1.5))


t_max = 12.0
mesh = np.linspace(0, t_max, 400)
guess = np.vstack(((1 + 0.53 * mesh**2)**-2,
                   -1.06 * (1 + 0.53 * mesh**2)**-3))
atom = solve_bvp(thomas_fermi,
                 lambda left, right: np.array([left[0] - 1, right[0]]),
                 mesh, guess, tol=1e-8, max_nodes=20000)
assert atom.success
tf_slope = -atom.sol(0.0)[1]
bohr = const.physical_constants["Bohr radius"][0] * 1e9   # nm
a_tf = 0.5 * (3 * np.pi / 4)**(2 / 3) * bohr / Z2**(1 / 3)
e_cm = energy / (1 + q_hf)
v1 = strength * tf_slope / a_tf
screen = 1 / (1 + v1 / e_cm)

# ---------- test: orbits in the full screened potential ----------
x0 = strength / (e_cm * a_tf)
nodes, weights = np.polynomial.legendre.leggauss(400)
w = 0.5 * (nodes + 1)
weights = 0.5 * weights


def phi(x):
    return atom.sol(np.minimum(np.sqrt(x), t_max))[0]


def screened_angle(beta):
    """beta: impact parameter in units of Z1 Z2 e^2 / E_cm."""
    def radial(v):
        return 1 - v * phi(x0 / v) - (beta * v)**2
    top = brentq(radial, 0.5, 2.0, xtol=1e-15, rtol=1e-15)
    v = top * (1 - w**2)
    integral = np.sum(weights * 2 * top * w / np.sqrt(radial(v)))
    return np.pi - 2 * beta * integral


beta = 0.5 / np.tan(theta / 2)
db = 1e-3 * beta
angle = screened_angle(beta)
slope = (screened_angle(beta + db) - screened_angle(beta - db)) / (2 * db)
orbit_sigma = beta / (np.sin(angle) * abs(slope))
orbit_screen = orbit_sigma * 16 * np.sin(angle / 2)**4
# the potential shift is only nearly constant: allow 5 percent of it
assert abs(orbit_screen - screen) < 0.05 * (1 - screen)

# ---------- second estimate of V1: Slater's rules for hafnium ----------
# (electrons, screening constant, effective principal number)
shells = [(2, 0.30, 1), (8, 7*.35 + 2*.85, 2),
          (8, 7*.35 + 8*.85 + 2, 3), (10, 9*.35 + 18, 3),
          (8, 7*.35 + 18*.85 + 10, 3.7), (10, 9*.35 + 36, 3.7),
          (14, 13*.35 + 46, 3.7), (8, 7*.35 + 32*.85 + 28, 4),
          (2, .35 + 68, 4), (2, .35 + 10*.85 + 60, 4.2)]
assert sum(s[0] for s in shells) == Z2
inverse_r = sum(n * (Z2 - s) / m**2 for n, s, m in shells)
v1_slater = Z1 * e2 / bohr * inverse_r
assert abs(v1_slater / v1 - 1) < 0.25   # two rough atomic models

# ---------- sizes of other neglected effects ----------
density_screened = density / screen
loss = stopping * density_screened / np.cos(tilt)
loss_effect = 1 / (1 - loss / energy) - 1   # mean of 1/E^2 over depth
cos_edge = 1 - omega / (2 * np.pi)
cos_psi = cos_edge + (1 - cos_edge) * w
azimuth = np.linspace(0, 2 * np.pi, 64, endpoint=False)
cos_th = (np.cos(theta) * cos_psi[:, None] + np.sin(theta)
          * np.sqrt(1 - cos_psi**2)[:, None] * np.cos(azimuth))
sig_disc = rutherford_lab(strength, energy, q_hf, np.arccos(cos_th))
mean_disc = np.sum(weights * sig_disc.mean(axis=1)) * 1e-14
disc_effect = mean_disc / sigma - 1
mc2 = mass["He"] * const.atomic_mass * const.c**2 / const.e   # eV
beta2 = 2 * energy / mc2
closest = strength / e_cm * 1e6                               # fm
contact = 1.2 * (mass["He"]**(1/3) + mass["Hf"]**(1/3))       # fm
hbar_c = const.hbar * const.c / const.e * 1e15                # eV fm
wavelength = hbar_c / np.sqrt(2 * mc2 / (1 + q_hf) * e_cm)    # fm

# ---------- output ----------
print(f"Ion energy: {energy/1e3:.0f} keV")
print(f"Scattering angle: {np.degrees(theta):.0f} deg")
print(f"Film tilt: {np.degrees(tilt):.0f} deg")
print(f"Cosine of tilt: {np.cos(tilt):.5f}")
print(f"Charge: {charge*1e6:.1f} uC")
print(f"Solid angle: {omega*1e3:.2f} msr")
print(f"Masses He, Hf: {mass['He']:.4f}, {mass['Hf']:.2f} u")
print(f"e^2: {e2:.5f} eV nm")
print(f"Z1 Z2 e^2: {strength:.3f} eV nm")
print(f"Mass ratio He/Hf: {q_hf:.6f}")
print(f"Rutherford cross section: {sigma*1e24:.4f} e-24 cm2/sr")
print(f"Number of ions: {n_ions:.5e}")
print(f"Gross count: {gross}; side count: {side}")
print(f"Width ratio: {width_ratio}; background: {background:.0f}")
print(f"Net count: {net:.0f} +/- {u_net:.1f}")
print(f"Detection chance per ion: {net/n_ions:.3e}")
print(f"Hf density, Rutherford: {density/1e15:.4f} e15 cm-2")
print(f"Its counting uncertainty: {density*rel_count/1e15:.4f} e15 cm-2")
print(f"Relative counting uncertainty: {100*rel_count:.3f} %")
print(f"Charge, solid-angle uncertainty: {100*rel_charge:.1f},"
      f" {100*rel_omega:.1f} %")
print(f"Relative total uncertainty: {100*rel_total:.3f} %")
print(f"Total uncertainty: {density*rel_total/1e15:.4f} e15 cm-2")
for name in ("Hf", "Zr", "Si", "O"):
    k = kinematic_factor(mass["He"] / mass[name], theta)
    print(f"Surface signal of {name}: {k*energy/1e3:.1f} keV")
print(f"Centre-of-mass energy: {e_cm/1e3:.2f} keV")
print(f"Thomas-Fermi slope size: {tf_slope:.5f}")
print(f"Thomas-Fermi length: {a_tf:.6f} nm")
print(f"V1, Thomas-Fermi: {v1/1e3:.3f} keV")
print(f"V1, Slater rules: {v1_slater/1e3:.3f} keV")
print(f"Screening factor, formula: {screen:.5f}")
print(f"Screening factor, orbits: {orbit_screen:.5f}")
print(f"Density rise, Thomas-Fermi: {100*v1/e_cm:.3f} %")
print(f"Density rise, Slater: {100*v1_slater/e_cm:.3f} %")
print(f"Hf density, screened: {density_screened/1e15:.4f} e15 cm-2")
print(f"Its counting uncertainty: "
      f"{density_screened*rel_count/1e15:.4f} e15 cm-2")
print(f"Its total uncertainty: "
      f"{density_screened*rel_total/1e15:.4f} e15 cm-2")
print(f"Rough film density: {film_density:.1e} HfO2 units/cm3")
print(f"Equivalent thickness: {density_screened/film_density*1e7:.2f} nm")
print(f"Rough stopping: {stopping:.1e} eV cm2 per HfO2 unit")
print(f"Energy loss across film: {loss/1e3:.2f} keV")
print(f"Cross-section rise from loss: {100*loss_effect:.3f} %")
print(f"Detector-opening effect: {100*disc_effect:.4f} %")
print(f"Speed squared over c squared: {100*beta2:.3f} %")
print(f"Closest approach, head-on: {closest:.1f} fm")
print(f"Rough nuclear contact distance: {contact:.1f} fm")
print(f"Reduced wavelength: {wavelength:.2f} fm")
print(f"Worst orbit test, cross section: {worst_sigma:.1e}")
print(f"Worst orbit test, energy factor: {worst_k:.1e}")
print(f"Simulated counting spread: {100*mc_count:.3f} %")
print(f"Simulated total spread: {100*mc_total:.3f} %")
print(f"Oblique tube, found/expected: {found/expected:.4f}")
print("verified")
```

Output:

```
Ion energy: 2000 keV
Scattering angle: 165 deg
Film tilt: 7 deg
Cosine of tilt: 0.99255
Charge: 20.0 uC
Solid angle: 2.00 msr
Masses He, Hf: 4.0026, 178.49 u
e^2: 1.43996 eV nm
Z1 Z2 e^2: 207.355 eV nm
Mass ratio He/Hf: 0.022425
Rutherford cross section: 6.9463 e-24 cm2/sr
Number of ions: 1.24830e+14
Gross count: 14260; side count: 240
Width ratio: 0.5; background: 120
Net count: 14140 +/- 119.7
Detection chance per ion: 1.133e-10
Hf density, Rutherford: 8.0928 e15 cm-2
Its counting uncertainty: 0.0685 e15 cm-2
Relative counting uncertainty: 0.846 %
Charge, solid-angle uncertainty: 1.0, 1.0 %
Relative total uncertainty: 1.648 %
Total uncertainty: 0.1334 e15 cm-2
Surface signal of Hf: 1831.2 keV
Surface signal of Zr: 1682.9 keV
Surface signal of Si: 1137.6 keV
Surface signal of O: 731.8 keV
Centre-of-mass energy: 1956.13 keV
Thomas-Fermi slope size: 1.58807
Thomas-Fermi length: 0.011262 nm
V1, Thomas-Fermi: 29.240 keV
V1, Slater rules: 25.545 keV
Screening factor, formula: 0.98527
Screening factor, orbits: 0.98535
Density rise, Thomas-Fermi: 1.495 %
Density rise, Slater: 1.306 %
Hf density, screened: 8.2138 e15 cm-2
Its counting uncertainty: 0.0695 e15 cm-2
Its total uncertainty: 0.1354 e15 cm-2
Rough film density: 2.8e+22 HfO2 units/cm3
Equivalent thickness: 2.93 nm
Rough stopping: 2.0e-13 eV cm2 per HfO2 unit
Energy loss across film: 1.66 keV
Cross-section rise from loss: 0.083 %
Detector-opening effect: 0.0165 %
Speed squared over c squared: 0.107 %
Closest approach, head-on: 106.0 fm
Rough nuclear contact distance: 8.7 fm
Reduced wavelength: 1.65 fm
Worst orbit test, cross section: 2.4e-05
Worst orbit test, energy factor: 8.3e-09
Simulated counting spread: 0.846 %
Simulated total spread: 1.653 %
Oblique tube, found/expected: 1.0001
verified
```
